# Why resistance–charge products favour lighter drift-layer doping, and when they do not: verification in Python

```python
"""Optimal doping of a uniform punch-through drift layer at fixed peak field.

Result under test, for blocking voltage V, peak field F, mobility mu:
  x = q N W / (eps F), the fractional fall of the field across the layer;
  resistance times area R is least at x = 2/3;
  R times donor charge q N W falls steadily to V^2/(mu F^2) as N -> 0;
  R times terminal charge eps*F_junction, switched at lam*V, is least at
  x = 2u, u = 2 lam/(3 lam + sqrt(lam^2 + 8 lam)) for lam >= 1/3,
  and u = 1/4 for lam <= 1/3.
N is donor density, W thickness, eps permittivity. Internal units are SI.
Silicon parameters are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

q = sc.e
kappa = 11.7
eps = kappa * sc.epsilon_0
V = 600.0
F = 0.25e8
mu = 0.14
N_full = eps * F**2 / (2 * q * V)   # densest layer able to hold V


# ---------- direct calculation from the field profile ----------
def thickness(N):
    """Find W by integrating the field until the voltage reaches V."""
    def excess(W):
        return quad(lambda z: F - q * N * z / eps, 0, W)[0] - V
    return brentq(excess, 1e-9, eps * F / (q * N), xtol=1e-15, rtol=1e-13) \
        if N > 0.01 * N_full else \
        brentq(excess, 1e-9, 2 * V / F, xtol=1e-15, rtol=1e-13)


def resistance(N):
    return thickness(N) / (q * mu * N)


grid = (np.arange(4000) + 0.5) / 4000


def junction_field(N, W, voltage):
    """Find the junction field for a partly or fully depleted layer."""
    def excess(field):
        profile = np.maximum(field - q * N * W * grid / eps, 0)
        return W * profile.mean() - voltage
    return brentq(excess, 0, 2 * F, xtol=1e-5, rtol=1e-13)


def terminal_product(N, lam):
    W = thickness(N)
    return W / (q * mu * N) * eps * junction_field(N, W, lam * V)


def search(function):
    found = minimize_scalar(lambda s: function(s * N_full),
                            bounds=(0.05, 0.9999), method="bounded",
                            options={"xatol": 1e-8})
    assert found.success
    return found.x * N_full


# ---------- derived formulas ----------
def layer(x):
    W = V / (F * (1 - x / 2))
    N = eps * F**2 * x * (1 - x / 2) / (q * V)
    R = V**2 / (mu * eps * F**3 * x * (1 - x / 2)**2)
    return N, W, R, x * eps * F


def best_x(lam):
    if lam <= 1 / 3:
        return 0.5
    return 4 * lam / (3 * lam + np.sqrt(lam**2 + 8 * lam))


for x in (0.03, 0.1, 0.3, 0.5, 2 / 3, 0.9):
    N, W, R, Qd = layer(x)
    assert np.isclose(thickness(N), W, rtol=1e-8)
    assert np.isclose(resistance(N), R, rtol=1e-8)

# Resistance optimum, with the closed form evaluated in atomic units.
N_opt, W_opt, R_opt, Q_opt = layer(2 / 3)
N_search = search(resistance)
assert np.isclose(N_search, N_opt, rtol=1e-4)
a0 = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
V_au = V * q / hartree
F_au = F * q * a0 / hartree
mu_au = mu * sc.hbar / (q * a0**2)
R_au = 27 * np.pi * V_au**2 / (2 * mu_au * kappa * F_au**3)
N_au = kappa * F_au**2 / (9 * np.pi * V_au)
assert np.isclose(R_au * sc.hbar * a0**2 / q**2,
                  resistance(N_search), rtol=1e-6)
assert np.isclose(N_au / a0**3, N_search, rtol=1e-4)

# The donor-charge product has no interior minimum.
densities = N_full * np.geomspace(1e-4, 0.999, 35)
products = np.array([resistance(N) * q * N * thickness(N)
                     for N in densities])
bound = V**2 / (mu * F**2)
assert np.all(np.diff(products) > 0)
assert np.all(products > bound)
assert np.isclose(products[0], bound, rtol=2e-4)

# Terminal charge: numerical optimum at several switching voltages.
# The profile grid limits the precision of a flat minimum.
for lam in (0.2, 0.5, 2 / 3, 0.85, 1.0):
    N_num = search(lambda N: terminal_product(N, lam))
    assert np.isclose(N_num, layer(best_x(lam))[0], rtol=3e-3)

# Charge delivered to the terminal is the integral of capacitance.
lam = 2 / 3
x_sw = best_x(lam)
N_sw, W_sw, R_sw, Qd_sw = layer(x_sw)
Qt_sw = eps * junction_field(N_sw, W_sw, lam * V)
root_reach = np.sqrt(q * N_sw * W_sw**2 / (2 * eps))
slope = np.sqrt(2 * eps / (q * N_sw))
charge = quad(lambda s: 2 * eps / slope, 0, root_reach)[0]
charge += quad(lambda s: 2 * s * eps / W_sw,
               root_reach, np.sqrt(lam * V))[0]
assert np.isclose(charge, Qt_sw, rtol=1e-6)
Qt_formula = eps * F * (lam + (1 - lam) * x_sw / 2)
assert np.isclose(charge, Qt_formula, rtol=1e-9)
saving = 1 - R_sw * Qt_sw / terminal_product(N_opt, lam)
assert saving > 0

# ---------- avalanche instead of a fixed peak field ----------
A_ion = 1.8e-35 * 1e-12   # rough silicon fit: rate = A_ion * field^7


def shape(x):
    return quad(lambda s: (1 - x * s)**7, 0, 1)[0]


def avalanche_layer(x):
    field = ((1 - x / 2) / (A_ion * V * shape(x)))**(1 / 6)
    return field, V / (field * (1 - x / 2))


def avalanche_resistance(x):
    field, W = avalanche_layer(x)
    return W**2 / (mu * eps * field * x)


Fa, Wa = avalanche_layer(0.5)
ionization = quad(lambda z: A_ion * (Fa * (1 - 0.5 * z / Wa))**7, 0, Wa)[0]
held = quad(lambda z: Fa * (1 - 0.5 * z / Wa), 0, Wa)[0]
assert np.isclose(ionization, 1, rtol=1e-8)
assert np.isclose(held, V, rtol=1e-8)
widths = [avalanche_layer(x)[1] for x in np.linspace(0, 1, 41)]
assert np.all(np.diff(widths) > 0)
opts = {"xatol": 1e-8}
x_av = minimize_scalar(avalanche_resistance, bounds=(0.05, 1),
                       method="bounded", options=opts).x
x_avt = minimize_scalar(
    lambda x: avalanche_resistance(x) * avalanche_layer(x)[0],
    bounds=(0.05, 1), method="bounded", options=opts).x
assert x_avt < x_av < 1
F_av, W_av = avalanche_layer(x_av)
F_flat, W_flat = avalanche_layer(0)
ion_opt = A_ion * F**7 * W_opt * shape(2 / 3)
ion_flat = A_ion * F**7 * V / F

# ---------- other neglected effects, rough silicon inputs ----------
V_bi = 0.8
zero_bias_fraction = np.sqrt(2 * eps * V_bi / (q * N_opt)) / W_opt
x_zero = 2 * V_bi / (V + V_bi)
J = 20e4
v_sat = 1e5
N_sat = J / (q * v_sat)
x_sat = 1 - np.sqrt(1 - 2 * q * N_sat * V / (eps * F**2))
mu_low = 0.0065
mu_doped = mu_low + (mu - mu_low) / (1 + (N_opt / 1e23)**0.7)
hot_factor = (400 / 300)**2.4
Nc, Nv = 2.8e25, 2.65e25
ni_hot = np.sqrt(Nc * Nv) * (400 / 300)**1.5 * np.exp(
    -1.10 * q / (2 * sc.k * 400))
gap = 1.12 * q
tunnel = 4 * np.sqrt(2 * 0.2 * sc.m_e) * gap**1.5 / (3 * q * sc.hbar * F)

# ---------- printed results ----------
print("INPUTS (rough silicon values)")
print(f"voltage {V:.0f} V; peak field {F/1e8:.2f} MV/cm")
print(f"mobility {mu*1e4:.0f} cm2/Vs; relative permittivity {kappa}")
print("FIXED PEAK FIELD; Qd donor, Qt terminal charge at 600 V")
print("x, N[1e14/cm3], W[um], R[mOhm cm2], Qd[uC/cm2],")
print("   R*Qd[Ohm nC], R*Qt[Ohm nC], area factor R/Rmin")
for x in (0.1, 0.3, 0.5, 2 / 3, 1.0):
    N, W, R, Qd = layer(x)
    print(f"{x:.3f} {N/1e20:.3f} {W*1e6:.2f} {R*1e7:.2f} {Qd*100:.4f}")
    print(f"   {R*Qd*1e9:.3f} {R*eps*F*1e9:.3f} {R/R_opt:.3f}")
print(f"numerical resistance optimum N {N_search/1e20:.4f} 1e14/cm3")
print(f"terminal charge at 600 V {eps*F*100:.4f} uC/cm2")
print(f"zero-doping limit: W {V/F*1e6:.2f} um")
print(f"zero-doping limit: R*Qd {bound*1e9:.3f} Ohm nC")
print(f"R*Qd at resistance optimum / limit {R_opt*Q_opt/bound:.4f}")
print(f"SWITCHING AT {lam*V:.0f} V: optimum x {x_sw:.4f}")
print(f"N {N_sw/1e20:.3f} 1e14/cm3; W {W_sw*1e6:.2f} um")
print(f"R {R_sw*1e7:.2f} mOhm cm2; Qt {Qt_sw*100:.4f} uC/cm2")
print(f"R*Qt {R_sw*Qt_sw*1e9:.3f} Ohm nC")
print(f"N / resistance-optimum N {N_sw/N_opt:.4f}")
print(f"R*Qt saving over resistance optimum {saving*100:.3f} %")
print("AVALANCHE CHECK (rough seventh-power rate)")
print(f"ionization integral at 0.25 MV/cm, x=2/3: {ion_opt:.3f}")
print(f"ionization integral at 0.25 MV/cm, x->0: {ion_flat:.3f}")
print(f"resistance optimum x {x_av:.4f}; peak {F_av/1e8:.4f} MV/cm")
print(f"its thickness {W_av*1e6:.2f} um")
print(f"flat field {F_flat/1e8:.4f} MV/cm; W {W_flat*1e6:.2f} um")
print(f"optimum x for R*Qt at full voltage {x_avt:.4f}")
print("OTHER NEGLECTED EFFECTS (at resistance optimum)")
print(f"depleted at zero bias ({V_bi} V): {zero_bias_fraction*100:.2f} %")
print(f"x below which zero bias depletes all: {x_zero:.5f}")
print(f"J {J/1e4:.0f} A/cm2; saturation speed {v_sat*100:.1e} cm/s")
print(f"J/(q N v_sat) {N_sat/N_opt:.4f}; equals 1 at x {x_sat:.4f}")
print(f"mobility loss from doping {100*(1-mu_doped/mu):.2f} %")
print(f"resistance factor at 400 K {hot_factor:.3f}")
print(f"intrinsic/donor density at 400 K {ni_hot/N_opt:.4f}")
print(f"tunnelling exponent (triangular barrier) {tunnel:.1f}")
print(f"donor/band-edge state density {N_opt/Nc:.2e}")
print("all tests passed")
```

Printed output:

```
INPUTS (rough silicon values)
voltage 600 V; peak field 0.25 MV/cm
mobility 1400 cm2/Vs; relative permittivity 11.7
FIXED PEAK FIELD; Qd donor, Qt terminal charge at 600 V
x, N[1e14/cm3], W[um], R[mOhm cm2], Qd[uC/cm2],
   R*Qd[Ohm nC], R*Qt[Ohm nC], area factor R/Rmin
0.100 0.640 25.26 176.02 0.0259
   4.559 45.588 3.283
0.300 1.717 28.24 73.29 0.0777
   5.695 18.982 1.367
0.500 2.526 32.00 56.48 0.1295
   7.314 14.629 1.053
0.667 2.993 36.00 53.62 0.1727
   9.257 13.886 1.000
1.000 3.368 48.00 63.54 0.2590
   16.457 16.457 1.185
numerical resistance optimum N 2.9934 1e14/cm3
terminal charge at 600 V 0.2590 uC/cm2
zero-doping limit: W 24.00 um
zero-doping limit: R*Qd 4.114 Ohm nC
R*Qd at resistance optimum / limit 2.2500
SWITCHING AT 400 V: optimum x 0.6056
N 2.844 1e14/cm3; W 34.42 um
R 53.97 mOhm cm2; Qt 0.1988 uC/cm2
R*Qt 10.728 Ohm nC
N / resistance-optimum N 0.9500
R*Qt saving over resistance optimum 0.664 %
AVALANCHE CHECK (rough seventh-power rate)
ionization integral at 0.25 MV/cm, x=2/3: 0.741
ionization integral at 0.25 MV/cm, x->0: 2.637
resistance optimum x 0.7499; peak 0.2651 MV/cm
its thickness 36.21 um
flat field 0.2127 MV/cm; W 28.21 um
optimum x for R*Qt at full voltage 0.7272
OTHER NEGLECTED EFFECTS (at resistance optimum)
depleted at zero bias (0.8 V): 5.16 %
x below which zero bias depletes all: 0.00266
J 20 A/cm2; saturation speed 1.0e+07 cm/s
J/(q N v_sat) 0.0417; equals 1 at x 0.0187
mobility loss from doping 1.60 %
resistance factor at 400 K 1.995
intrinsic/donor density at 400 K 0.0165
tunnelling exponent (triangular barrier) 144.8
donor/band-edge state density 1.07e-05
all tests passed
```
